# Exact-event simulation of catalytic deprotection and its mean-field limit: a program that tests the result

```python
# Catalytic deprotection in a resist during post-exposure bake.
# Acids hop independently on a cubic lattice (total rate hop, spacing a) and
# deprotect a protected unit on their own site at rate react; acids survive.
# Result under test: mean protected fraction p = (1 - S/N)**N_acid, tending to
# exp(-c*S) on a large lattice, with dS/dt = react*u0(t).  u0 is the mean of
# exp(-react * residence time at the starting site) for one acid.
# On a large lattice at fixed c*react*t, p -> exp(-c*react*t) as
# react*W/hop -> 0 (W = mean visits to the start).
# Units: nm, s, K, eV.
import math
import random
import numpy as np
from scipy import constants
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import expm
from scipy.sparse import csr_matrix, identity
from scipy.sparse.linalg import expm_multiply
from scipy.special import ive, gamma


def simulate(neighbours, z, n_acid, hop, react, times, rng):
    """Direct stochastic method; returns (protected units, acids on them)."""
    n_sites = len(neighbours) // z
    uniform, log = rng.random, math.log
    protected = [1] * n_sites
    occupancy = [0] * n_sites
    acid_site = [int(uniform() * n_sites) for _ in range(n_acid)]
    for s in acid_site:
        occupancy[s] += 1
    left, ready = n_sites, n_acid
    channel, n_channels = hop / z, z * n_acid
    total_hop = hop * n_acid
    total = total_hop + react * ready
    t_event = -log(1.0 - uniform()) / total
    records = []
    for t_record in times:
        while t_event <= t_record:
            j = int(uniform() * total / channel)
            if j < n_channels:
                i = j // z
                old = acid_site[i]
                new = neighbours[z * old + j % z]
                acid_site[i] = new
                occupancy[old] -= 1
                occupancy[new] += 1
                ready += protected[new] - protected[old]
            elif ready:
                while True:
                    s = acid_site[int(uniform() * n_acid)]
                    if protected[s]:
                        break
                protected[s] = 0
                left -= 1
                ready -= occupancy[s]
            total = total_hop + react * ready
            t_event -= log(1.0 - uniform()) / total
        records.append((left, ready))
    return records


def cubic_neighbours(L):
    index = np.arange(L**3).reshape(L, L, L)
    table = [np.roll(index, d, axis=ax).ravel()
             for ax in range(3) for d in (1, -1)]
    return np.array(table).T.ravel().tolist()


def solve_renewal(return_prob, react, h):
    """u0 and S from u0 = 1 - react * (return_prob convolved with u0)."""
    n_t = len(return_prob)
    backwards = return_prob[::-1].copy()
    u = np.ones(n_t)
    for n in range(1, n_t):
        inner = backwards[n_t - n:n_t - 1] @ u[1:n]
        known = 1 - react * h * (0.5 * return_prob[n] + inner)
        u[n] = known / (1 + 0.5 * react * h * return_prob[0])
    return u, react * cumulative_trapezoid(u, dx=h, initial=0)


# Round model parameters, assumed for illustration
a, D, react, c, T_bake = 1.0, 1.0, 0.5, 0.05, 60.0
hop = 6 * D / a**2
h = 0.005
grid = np.linspace(0, T_bake, int(round(T_bake / h)) + 1)
times = np.arange(10.0, T_bake + 1, 10.0)
at = np.rint(times / h).astype(int)


def infinite_return(hop_rate):
    return ive(0, hop_rate * grid / 3)**3


def periodic_return(hop_rate, L):
    q = 2 * np.pi * np.arange(L) / L
    one_axis = np.exp(-np.outer(grid, hop_rate / 3 * (1 - np.cos(q))))
    return one_axis.mean(axis=1)**3


# --- Small ring: complete master equation, two acids on four sites ---
n_r, hop_r, react_r, t_r = 4, 2.0, 1.0, 2.0
Q = np.zeros((256, 256))
for p1 in range(n_r):
    for p2 in range(n_r):
        for mask in range(16):
            start = (p1 * n_r + p2) * 16 + mask
            moves = []
            for d in (-1, 1):
                moves.append((((p1 + d) % n_r * n_r + p2) * 16 + mask,
                              hop_r / 2))
                moves.append(((p1 * n_r + (p2 + d) % n_r) * 16 + mask,
                              hop_r / 2))
            for p in (p1, p2):
                if mask >> p & 1:
                    moves.append(((p1 * n_r + p2) * 16 + mask - (1 << p),
                                  react_r))
            for end, rate in moves:
                Q[end, start] += rate
                Q[start, start] -= rate
initial = np.zeros(256)
initial[15::16] = 1 / 16
final = expm(Q * t_r) @ initial
n_left = np.array([bin(s % 16).count("1") for s in range(256)])
prob_left = np.bincount(n_left, weights=final, minlength=5)
p_master = prob_left @ np.arange(5) / n_r
ring_op = -hop_r * np.eye(n_r)
for s in range(n_r):
    ring_op[s, (s + 1) % n_r] += hop_r / 2
    ring_op[s, (s - 1) % n_r] += hop_r / 2
ring_op[0, 0] -= react_r
S_ring = np.sum(1 - expm(ring_op * t_r) @ np.ones(n_r))
p_ring = (1 - S_ring / n_r)**2
assert abs(p_master - p_ring) < 1e-10

ring_nb = [(s + d) % n_r for s in range(n_r) for d in (-1, 1)]
rng = random.Random(12345)
n_small = 20000
counts = np.bincount([simulate(ring_nb, 2, 2, hop_r, react_r, [t_r], rng)[0][0]
                      for _ in range(n_small)], minlength=5)
chi2 = np.sum((counts - n_small * prob_left)**2 / (n_small * prob_left))
assert chi2 < 23.5  # four degrees of freedom, tail probability about 1e-4

# --- Mean number of visits: time integral against closed form ---
W = quad(lambda y: ive(0, (y / (1 - y))**2 / 3)**3 * 2 * y / (1 - y)**3,
         0, 1, epsabs=1e-10, limit=200)[0]
W_closed = math.sqrt(6) / (32 * math.pi**3) * np.prod(
    [gamma(m / 24) for m in (1, 5, 7, 11)])
assert abs(W - W_closed) < 1e-7

# --- Survival field on the full periodic lattice against renewal equation ---
L = 20
N = L**3
n_acid = int(round(c * N))
nb = cubic_neighbours(L)
adjacency = csr_matrix((np.ones(6 * N), (np.repeat(np.arange(N), 6), nb)),
                       shape=(N, N))
trap = csr_matrix(([react], ([0], [0])), shape=(N, N))
field_op = (hop * (adjacency / 6 - identity(N)) - trap).tocsr()
S_field = np.sum(1 - expm_multiply(field_op * T_bake, np.ones(N)))
S_periodic = solve_renewal(periodic_return(hop, L), react, h)[1][-1]
assert abs(S_field / S_periodic - 1) < 2e-4  # time-step error of renewal solver

# --- Immobile acids: each acid can only consume its own site ---
S_static = solve_renewal(np.ones_like(grid), react, h)[1]
assert np.max(np.abs(S_static - (1 - np.exp(-react * grid)))) < 1e-4

# --- Simulations at slow, example (named typical) and fast hopping ---
mean_field = np.exp(-c * react * times)
results = {}
for name, side, rate, runs in (("slow", 20, 0.1 * hop, 16),
                               ("typical", 20, hop, 16),
                               ("fast", 10, 10 * hop, 10)):
    sites = side**3
    acids = int(round(c * sites))
    table = cubic_neighbours(side)
    data = np.array([simulate(table, 6, acids, rate, react, times, rng)
                     for _ in range(runs)], dtype=float)
    p_runs = data[:, :, 0] / sites
    p_mean = p_runs.mean(axis=0)
    p_err = p_runs.std(axis=0, ddof=1) / math.sqrt(runs)
    u, S = solve_renewal(periodic_return(rate, side), react, h)
    p_exact = (1 - S[at] / sites)**acids
    # six standard errors, since the error itself comes from few runs
    assert np.all(np.abs(p_mean - p_exact) < 6 * p_err)
    ready_exact = acids * u[at] * p_exact / (1 - S[at] / sites)
    ready_runs = data[:, :, 1].sum(axis=1)
    ready_err = ready_runs.std(ddof=1) / math.sqrt(runs)
    assert abs(ready_runs.mean() - ready_exact.sum()) < 6 * ready_err
    if name == "fast":
        assert abs(p_exact[-1] - mean_field[-1]) < 0.006
    else:  # the simulation must be able to tell mean field from the truth
        assert p_mean[-1] - mean_field[-1] > 6 * p_err[-1]
    ratio = ready_runs.mean() / (acids * p_mean.sum())
    results[name] = (p_mean, p_err, p_exact, p_runs[:, -1].std(ddof=1), ratio,
                     runs, side)

# --- Infinite lattice: bounds, long-time law, approach to mean field ---
sweep = []
for factor in (0.1, 1.0, 10.0):
    g = factor * hop
    u, S = solve_renewal(infinite_return(g), react, h)
    k_eff = react / (1 + react * W / g)
    slack = 1e-4 * react * T_bake  # time-step error of renewal solver
    assert k_eff * T_bake - slack <= S[-1] <= react * T_bake + slack
    sweep.append((g, react * W / g, S[-1] / (react * T_bake),
                  k_eff / react, math.exp(-c * S[-1])))
    if factor == 1.0:
        u_inf, S_inf, k_eff_example = u, S, k_eff
scaled_gap = (1 - sweep[-1][2]) / sweep[-1][1]
assert abs(scaled_gap - 1) < 0.05
S_long = k_eff_example * (T_bake + k_eff_example * a**3 * math.sqrt(T_bake)
                          / (2 * math.pi**1.5 * D**1.5))
assert abs(S_long / S_inf[-1] - 1) < 1e-3
p_inf = math.exp(-c * S_inf[-1])

# --- Added effects and changed inputs for the same example ---
loss = 0.005
S_loss = trapezoid(react * u_inf * np.exp(-loss * grid), dx=h)
p_loss = math.exp(-c * S_loss)
quencher = 0.01
p_quench = math.exp(-(c - quencher) * S_inf[-1])
T_K, E_act = constants.zero_Celsius + 100, 1.0
kB = constants.k / constants.e
react_hot = react * math.exp(E_act / kB * (1 / T_K - 1 / (T_K + 1)))
p_hot = math.exp(-c * solve_renewal(infinite_return(hop), react_hot, h)[1][-1])
p_half, p_double = [math.exp(-c * solve_renewal(infinite_return(f * hop),
                                                react, h)[1][-1])
                    for f in (0.5, 2.0)]
sharing = 1 - math.exp(-c)
pitch = 32
x = (2 * math.pi / pitch)**2 * D * T_bake
blur = (1 - math.exp(-x)) / x
eye = np.eye(pitch)
diffusion = D / a**2 * (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye)
step = expm(diffusion * 0.5)
wave = np.cos(2 * np.pi * np.arange(pitch) / pitch)
history = [wave[0]]
for _ in range(int(round(T_bake / 0.5))):
    wave = step @ wave
    history.append(wave[0])
blur_lattice = trapezoid(history, dx=0.5) / T_bake
assert abs(blur_lattice / blur - 1) < 0.01  # finite lattice spacing

# --- Output ---
p_mean, p_err, p_exact, scatter, ratio, runs, side = results["typical"]
print(f"lattice spacing {a:.1f} nm; diffusivity {D:.1f} nm2/s")
print(f"hop rate {hop:.1f} 1/s; reaction rate {react:.2f} 1/s")
print(f"acids per site {c:.3f}; bake {T_bake:.0f} s at {T_K:.2f} K")
print(f"cube side {side} nm; sites {N}; acids {n_acid}; runs {runs}")
R0 = n_acid * (hop + react)
print(f"initial total event rate {R0:.0f} 1/s")
print(f"initial mean waiting time {1e3 / R0:.4f} ms")
print(f"diffusion length sqrt(2Dt) {math.sqrt(2 * D * T_bake):.2f} nm")
print(f"four-site ring: hop {hop_r:.1f} 1/s, react {react_r:.1f} 1/s, "
      f"t {t_r:.1f} s")
print(f"ring protected fraction, master equation {p_master:.8f}")
print(f"ring protected fraction, residence formula {p_ring:.8f}")
print(f"ring histogram chi-square {chi2:.2f} (4 dof, {n_small} runs)")
print(f"mean visits W {W:.7f}")
print(f"S(60 s), field on lattice {S_field:.4f}; renewal {S_periodic:.4f}")
print("t(s) simulated  std.err  exact-finite  mean-field")
for i, t in enumerate(times):
    print(f"{t:3.0f}  {p_mean[i]:.4f}    {p_err[i]:.4f}   "
          f"{p_exact[i]:.4f}        {mean_field[i]:.4f}")
print(f"run-to-run standard deviation at 60 s {scatter:.4f}")
print(f"protected under acid / overall, simulated {ratio:.3f}")
print(f"u0(60 s), infinite lattice {u_inf[-1]:.4f}")
print(f"effective rate k_eff {k_eff_example:.4f} 1/s")
print(f"S(60 s), infinite {S_inf[-1]:.4f}; long-time law {S_long:.4f}")
print(f"protected fraction at 60 s, infinite lattice {p_inf:.4f}")
print(f"deprotected: true {100 * (1 - p_inf):.1f} %, "
      f"mean field {100 * (1 - mean_field[-1]):.1f} %")
print("hop(1/s)  kW/hop   S/(kt)   k_eff/k  protected at 60 s")
for row in sweep:
    print(f"{row[0]:5.1f}    {row[1]:.4f}   {row[2]:.4f}   "
          f"{row[3]:.4f}   {row[4]:.4f}")
print(f"fastest hop: (1-S/(kt))/(kW/hop) {scaled_gap:.4f}")
for name in ("slow", "fast"):
    r = results[name]
    print(f"{name} run, side {r[6]} nm, {r[5]} runs: {r[0][-1]:.4f} "
          f"+- {r[1][-1]:.4f}, exact {r[2][-1]:.4f}")
print(f"immobile acids, protected {math.exp(-c * S_static[-1]):.4f}")
print("Added effects and changed inputs: protected fraction at 60 s")
print(f"acid loss at {loss:.3f} 1/s: {p_loss:.4f}")
print(f"fast quencher, {quencher:.3f} per site: {p_quench:.4f}")
print(f"reaction 1 K hotter, barrier {E_act:.1f} eV: {p_hot:.4f}")
print(f"hop rate halved {p_half:.4f}; doubled {p_double:.4f}")
print(f"acids sharing a site {100 * sharing:.2f} %")
print(f"image modulation kept at {pitch} nm pitch: {blur:.3f}")
print(f"same from lattice diffusion: {blur_lattice:.3f}")
print("no test failed")
```

Running it gives:

```
lattice spacing 1.0 nm; diffusivity 1.0 nm2/s
hop rate 6.0 1/s; reaction rate 0.50 1/s
acids per site 0.050; bake 60 s at 373.15 K
cube side 20 nm; sites 8000; acids 400; runs 16
initial total event rate 2600 1/s
initial mean waiting time 0.3846 ms
diffusion length sqrt(2Dt) 10.95 nm
four-site ring: hop 2.0 1/s, react 1.0 1/s, t 2.0 s
ring protected fraction, master equation 0.45307683
ring protected fraction, residence formula 0.45307683
ring histogram chi-square 1.42 (4 dof, 20000 runs)
mean visits W 1.5163861
S(60 s), field on lattice 26.7679; renewal 26.7677
t(s) simulated  std.err  exact-finite  mean-field
 10  0.7969    0.0014   0.7986        0.7788
 20  0.6368    0.0015   0.6387        0.6065
 30  0.5093    0.0015   0.5110        0.4724
 40  0.4084    0.0011   0.4088        0.3679
 50  0.3268    0.0008   0.3271        0.2865
 60  0.2623    0.0006   0.2617        0.2231
run-to-run standard deviation at 60 s 0.0024
protected under acid / overall, simulated 0.896
u0(60 s), infinite lattice 0.8901
effective rate k_eff 0.4439 1/s
S(60 s), infinite 26.7741; long-time law 26.7714
protected fraction at 60 s, infinite lattice 0.2622
deprotected: true 73.8 %, mean field 77.7 %
hop(1/s)  kW/hop   S/(kt)   k_eff/k  protected at 60 s
  0.6    1.2637   0.4817   0.4418   0.4855
  6.0    0.1264   0.8925   0.8878   0.2622
 60.0    0.0126   0.9876   0.9875   0.2273
fastest hop: (1-S/(kt))/(kW/hop) 0.9781
slow run, side 20 nm, 16 runs: 0.4864 +- 0.0015, exact 0.4852
fast run, side 10 nm, 10 runs: 0.2269 +- 0.0037, exact 0.2270
immobile acids, protected 0.9512
Added effects and changed inputs: protected fraction at 60 s
acid loss at 0.005 1/s: 0.3145
fast quencher, 0.010 per site: 0.3427
reaction 1 K hotter, barrier 1.0 eV: 0.2366
hop rate halved 0.2971; doubled 0.2433
acids sharing a site 4.88 %
image modulation kept at 32 nm pitch: 0.390
same from lattice diffusion: 0.390
no test failed
```
